**Fastest growing wavelength of the linear Villain instability**

For $\partial_t h=-\nu\,\partial_x^2h-K\,\partial_x^4h$, the fastest growing ripple has wavelength $2\pi\sqrt{2K/\nu}$, which is 62.8 sites for $\nu=0.02$ and $K=1$ in lattice units. Here $h$ is the height in layers relative to the mean, $\nu$ the destabilising coefficient and $K$ the smoothing coefficient. The program diagonalizes a finite-difference operator on closed rings and asserts the fastest wavelength, its growth rate, the onset of instability between 44 and 45 sites, and the absence of growth when $\nu$ changes sign. It builds the noise-driven height covariance in real space and asserts agreement with the spectrum formula within 3% for modes 1 to 20 of the ring; the largest deviation printed is 1.39%. It also asserts the uphill drift formula against a solved random walk, and the two-dimensional roughness, slope and correlation maximum against sums over lattice modes. With the site size of iron and an assumed deposition of 0.001 layer per unit of time, the output gives a spacing of 18.0 nm and an e-folding thickness of 10 layers. Both numbers follow from the chosen $\nu$, $K$ and time unit; the barriers, temperature and flux listed for iron do not enter them, so they are not predictions for Fe(001). An assumed sixth-order smoothing term with coefficient $K\ell^2$ raises the spacing to 72.1 sites, so the example is sensitive to the truncated gradient expansion. Here the nucleation length $\ell=5.26$ sites comes from a scaling relation with its prefactor set to one; a larger $\ell$ would raise the spacing further.

## Check in Python

```python
"""
Initial mound spacing in the linear theory of the Villain instability.
Result under test: for  dh/dt = -nu h'' - K h''''  the fastest growing ripple has
wavelength 2 pi sqrt(2K/nu), which is about 63 sites for nu = 0.02 and K = 1.
h: height in layers, relative to the mean; x: position in sites; q: wavenumber per site;
sigma(q) = nu q^2 - K q^4: growth rate; tau: arbitrary unit of time;
S(q,t): height spectrum fed by random deposition of unit strength.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.optimize import brentq
from scipy.special import j0

nu, K = 0.02, 1.0


def growth_rate(q, nu_value, K_value):
    return nu_value * q**2 - K_value * q**4


def spectrum_from_rate(sigma, t):
    """Integral of exp(2 sigma s) for s from 0 to t, safe at sigma = 0."""
    x = 2 * np.asarray(sigma, dtype=float) * t
    safe = np.where(np.abs(x) < 1e-12, 1.0, x)
    return t * np.where(np.abs(x) < 1e-12, 1.0, np.expm1(safe) / safe)


def ring_operator(n_sites, nu_value, K_value):
    """Finite-difference form of -nu d2/dx2 - K d4/dx4 on a closed ring."""
    one = np.eye(n_sites)
    d2 = np.roll(one, 1, axis=0) + np.roll(one, -1, axis=0) - 2 * one
    return -nu_value * d2 - K_value * (d2 @ d2)


q_star = np.sqrt(nu / (2 * K))
wavelength = 2 * np.pi / q_star
sigma_star = nu**2 / (4 * K)
shortest_unstable = 2 * np.pi * np.sqrt(K / nu)

# --- Growth law against diagonalization in real space ---
n_ring = 628
operator = ring_operator(n_ring, nu, K)
eigenvalues, eigenvectors = np.linalg.eigh(operator)
power = np.abs(np.fft.rfft(eigenvectors[:, -1]))**2
waves_on_ring = int(np.argmax(power))
ring_wavelength = n_ring / waves_on_ring
assert abs(ring_wavelength - wavelength) < 0.5
assert abs(eigenvalues[-1] / sigma_star - 1) < 1e-3
# A ring just below the limiting wavelength is stable, one just above is not.
n_below = int(np.floor(shortest_unstable))
top_below = np.linalg.eigvalsh(ring_operator(n_below, nu, K))[-1]
top_above = np.linalg.eigvalsh(ring_operator(n_below + 1, nu, K))[-1]
assert top_below < 1e-9 and top_above > 1e-6
# With a downhill current nothing grows.
assert np.linalg.eigvalsh(ring_operator(200, -nu, K))[-1] < 1e-9

# --- Spectrum against the covariance matrix built by time doubling ---
t_final, doublings = 2.0e4, 20
dt = t_final / 2**doublings
step = dt * operator
propagator = np.eye(n_ring) + step + step @ step / 2
covariance = dt * (np.eye(n_ring) + step)
peak_modes = []
for i in range(doublings):
    squared = propagator @ propagator
    covariance = covariance + squared @ covariance
    propagator = squared
    if i >= doublings - 4:
        peak_modes.append(int(np.argmax(np.fft.rfft(covariance[0]).real)))
modes = np.arange(1, 21)
S_direct = np.fft.rfft(covariance[0]).real[modes]
S_formula = spectrum_from_rate(growth_rate(2 * np.pi * modes / n_ring, nu, K), t_final)
spectrum_error = np.max(np.abs(S_direct / S_formula - 1))
assert spectrum_error < 0.03      # lattice and continuum rates differ slightly
assert all(m == waves_on_ring for m in peak_modes)

# --- Example: rough inputs for Fe on Fe(001); nu, K and tau are chosen, not derived from them ---
site_nm, temperature, flux = 0.287, 250.0, 0.1      # nm, K, layer/s
hop_eV, edge_eV, attempt = 0.45, 0.045, 1e13        # eV, eV, 1/s
tau_layers = 1e-3                                    # layers deposited per tau
nu_L, K_L = nu / tau_layers, K / tau_layers


def nucleation_length(T):
    diffusion = attempt / 4 * np.exp(-hop_eV * e_charge / (k_boltzmann * T))
    return (diffusion / flux)**(1 / 6)


ell = nucleation_length(temperature)


# --- Uphill drift on a terrace: random walk against formula ---
def uphill_walk(L, p):
    """Site 0 is the ascending step, site L+1 lies below the descending edge."""
    matrix = 2 * np.eye(L) - np.eye(L, k=1) - np.eye(L, k=-1)
    matrix[-1, -1] = 1 + p
    source = np.zeros(L)
    source[-1] = p
    descend = np.linalg.solve(matrix, source)
    return np.mean(np.arange(1, L + 1) - (L + 1) * descend)


def uphill_formula(L, p):
    return (1 - p) * (L + 1) / (2 * (1 + p * L))


terrace = 10
p_edge = np.exp(-edge_eV * e_charge / (k_boltzmann * temperature))
drift = uphill_walk(terrace, p_edge)
for L in (3, 10, 25):
    for p in (0.0, p_edge, 0.6, 1.0):
        assert abs(uphill_walk(L, p) - uphill_formula(L, p)) < 1e-9
assert drift > 0 and abs(uphill_walk(terrace, 1.0)) < 1e-9

# --- Two-dimensional film: radial integrals, cut at the nucleation length ---
q_cut = 2 * np.pi / ell
q_grid = np.linspace(0, q_cut, 4001)


def radial_average(values):
    return np.trapezoid(values, q_grid) if hasattr(np, "trapezoid") else np.trapz(values, q_grid)


def film(thickness):
    """Rms roughness (layers) and rms slope (layers per site)."""
    S = spectrum_from_rate(growth_rate(q_grid, nu_L, K_L), thickness)
    W2 = radial_average(q_grid * S) / (2 * np.pi)
    m2 = radial_average(q_grid**3 * S) / (2 * np.pi)
    return np.sqrt(W2), np.sqrt(m2)


W10, m10 = film(10.0)
W20, m20 = film(20.0)
one_layer_thickness = brentq(lambda t: film(t)[0] - 1, 1, 100)
r_grid = np.arange(40, 110.01, 0.1)
S20 = spectrum_from_rate(growth_rate(q_grid, nu_L, K_L), 20.0)
correlation = j0(np.outer(r_grid, q_grid)) @ (q_grid * S20)
r_side = r_grid[np.argmax(correlation)]

# Explicit sum over the modes of a square lattice with lattice differences.
n_patch = 512
q_axis = 2 * np.pi * np.fft.fftfreq(n_patch)
qx, qy = np.meshgrid(q_axis, q_axis, indexing="ij")
Q = 4 - 2 * np.cos(qx) - 2 * np.cos(qy)
S_patch = spectrum_from_rate(nu_L * Q - K_L * Q**2, 20.0) * (np.hypot(qx, qy) < q_cut)
C_patch = np.fft.ifft2(S_patch).real
W_patch = np.sqrt(C_patch[0, 0])
m_patch = np.sqrt(np.mean(Q * S_patch))
r_patch = 40 + int(np.argmax(C_patch[0, 40:111]))
assert abs(W_patch / W20 - 1) < 0.03
assert abs(m_patch / m20 - 1) < 0.03
assert 41 < r_side < 109 and abs(r_patch - r_side) < 1.5

# --- Size of neglected effects ---
lattice_wavelength = np.pi / np.arcsin(q_star / 2)
rate_on_lattice = lambda q: nu * (2 - 2 * np.cos(q)) - K * (2 - 2 * np.cos(q))**2
fine_q = np.linspace(0.05, 0.15, 200001)
assert abs(2 * np.pi / fine_q[np.argmax(rate_on_lattice(fine_q))] - lattice_wavelength) < 0.01
c6 = K_L * ell**2
q2_sixth = (-K_L + np.sqrt(K_L**2 + 3 * c6 * nu_L)) / (3 * c6)
wavelength_sixth = 2 * np.pi / np.sqrt(q2_sixth)
rate_sixth = growth_rate(fine_q, nu_L, K_L) - c6 * fine_q**6
assert abs(2 * np.pi / fine_q[np.argmax(rate_sixth)] - wavelength_sixth) < 0.01
warm_ratio = nucleation_length(temperature + 10) / ell

print(f"nu = {nu} site^2/tau, K = {K} site^4/tau")
print(f"fastest wavenumber q* = {q_star:.4f} per site")
print(f"fastest wavelength = {wavelength:.2f} sites")
print(f"largest growth rate = {sigma_star:.3e} per tau")
print(f"shortest growing wavelength = {shortest_unstable:.2f} sites")
for lam in (40, 50, 63, 80, 120):
    print(f"growth rate at {lam} sites = {growth_rate(2*np.pi/lam, nu, K):.3e} per tau")
print(f"ring of {n_ring} sites: {waves_on_ring} waves, wavelength {ring_wavelength:.2f} sites")
print(f"ring: largest eigenvalue = {eigenvalues[-1]:.4e} per tau")
print(f"ring of {n_below} sites: largest eigenvalue = {abs(top_below):.1e} per tau (zero)")
print(f"ring of {n_below+1} sites: largest eigenvalue = {top_above:.2e} per tau")
print(f"largest spectrum deviation, modes 1-20 = {100*spectrum_error:.2f} %")
print(f"spectral peak, waves on ring at 4 successive times = {peak_modes}")
print(f"example: site {site_nm} nm, T {temperature:.0f} K, flux {flux} layer/s")
print(f"example: hop barrier {hop_eV} eV, edge barrier {edge_eV} eV, attempt {attempt:.0e} /s")
print(f"tau = {tau_layers} layer; nu = {nu_L:.0f} site^2/layer, K = {K_L:.0f} site^4/layer")
print(f"edge hop factor p = {p_edge:.3f}")
print(f"mean uphill drift, terrace of {terrace} sites = {drift:.2f} sites")
print(f"mound spacing = {wavelength*site_nm:.1f} nm")
print(f"e-folding thickness = {tau_layers/sigma_star:.1f} layers")
print(f"e-folding time = {tau_layers/sigma_star/flux:.0f} s")
print(f"nucleation length ell (unit prefactor assumed) = {ell:.2f} sites")
print(f"nu/ell^2 = {nu_L/ell**2:.2f} per layer, K/ell^4 = {K_L/ell**4:.2f} per layer")
print(f"10 layers: roughness {W10:.3f} layer, slope {m10:.4f} layer/site")
print(f"20 layers: roughness {W20:.3f} layer, slope {m20:.4f} layer/site")
print(f"20 layers, lattice sum: roughness {W_patch:.3f} layer, slope {m_patch:.4f} layer/site")
print(f"roughness reaches 1 layer at {one_layer_thickness:.1f} layers")
print(f"correlation side maximum at 20 layers = {r_side:.1f} sites")
print(f"same from lattice sum = {r_patch} sites")
print(f"wavelength with lattice differences = {lattice_wavelength:.2f} sites")
print(f"slope parameter (ell m)^2: 10 layers {(ell*m10)**2:.3f}, 20 layers {(ell*m20)**2:.3f}")
print(f"gradient expansion parameter (q* ell)^2 = {(q_star*ell)**2:.2f}")
print(f"wavelength with sixth-order term K ell^2 = {wavelength_sixth:.1f} sites")
print(f"nucleation length change for +10 K = {100*(warm_ratio-1):.0f} %")
print("all tests passed")
```

It prints:

```
nu = 0.02 site^2/tau, K = 1.0 site^4/tau
fastest wavenumber q* = 0.1000 per site
fastest wavelength = 62.83 sites
largest growth rate = 1.000e-04 per tau
shortest growing wavelength = 44.43 sites
growth rate at 40 sites = -1.153e-04 per tau
growth rate at 50 sites = 6.646e-05 per tau
growth rate at 63 sites = 1.000e-04 per tau
growth rate at 80 sites = 8.532e-05 per tau
growth rate at 120 sites = 4.732e-05 per tau
ring of 628 sites: 10 waves, wavelength 62.80 sites
ring: largest eigenvalue = 1.0000e-04 per tau
ring of 44 sites: largest eigenvalue = 2.0e-15 per tau (zero)
ring of 45 sites: largest eigenvalue = 1.04e-05 per tau
largest spectrum deviation, modes 1-20 = 1.39 %
spectral peak, waves on ring at 4 successive times = [10, 10, 10, 10]
example: site 0.287 nm, T 250 K, flux 0.1 layer/s
example: hop barrier 0.45 eV, edge barrier 0.045 eV, attempt 1e+13 /s
tau = 0.001 layer; nu = 20 site^2/layer, K = 1000 site^4/layer
edge hop factor p = 0.124
mean uphill drift, terrace of 10 sites = 2.15 sites
mound spacing = 18.0 nm
e-folding thickness = 10.0 layers
e-folding time = 100 s
nucleation length ell (unit prefactor assumed) = 5.26 sites
nu/ell^2 = 0.72 per layer, K/ell^4 = 1.31 per layer
10 layers: roughness 0.204 layer, slope 0.0252 layer/site
20 layers: roughness 0.475 layer, slope 0.0499 layer/site
20 layers, lattice sum: roughness 0.475 layer, slope 0.0500 layer/site
roughness reaches 1 layer at 28.5 layers
correlation side maximum at 20 layers = 67.6 sites
same from lattice sum = 68 sites
wavelength with lattice differences = 62.81 sites
slope parameter (ell m)^2: 10 layers 0.018, 20 layers 0.069
gradient expansion parameter (q* ell)^2 = 0.28
wavelength with sixth-order term K ell^2 = 72.1 sites
nucleation length change for +10 K = 14 %
all tests passed
```
